# Picosecond Echo Delay and Reflection Sign for Copper on Silicon: verification in Python

```python
# Result under test: a stress pulse launched at the free surface of a copper
# film (thickness d, sound speed c1) on silicon returns after 2 d / c1, and the
# interface reflects stress with r = (Z2 - Z1) / (Z2 + Z1), which is negative.
# Z = density * speed; 1 = copper, 2 = substrate. Stress is positive in tension,
# depth z and velocity are positive into the film.
# Independent road: masses and springs obeying Newton's and Hooke's laws.
import numpy as np
from scipy.constants import nano, pico, kilo, mega, giga

d = 100 * nano
c_cu = 4.7 * kilo
rho_cu = 8960.0                 # rough typical material values from here on
rho_si, c_si = 2330.0, 8.4 * kilo
rho_w, c_w = 19300.0, 5.2 * kilo
rho_ta, c_ta = 16600.0, 4.1 * kilo
barrier = 5 * nano
substrate_depth = 500 * nano
copper = (d, rho_cu, c_cu)
silicon = (substrate_depth, rho_si, c_si)
tungsten = (substrate_depth, rho_w, c_w)
tantalum = (barrier, rho_ta, c_ta)


def simulate(layers, width, heat_depth=None, probes=()):
    """Drive by unit surface pressure, or by unit thermal stress if heated.

    Times are returned relative to the centre of the Gaussian drive.
    """
    dt, centre, duration = 0.02 * pico, 5 * pico, 105 * pico
    dz, rho, speed = [], [], []
    for thickness, density, c in layers:
        n = int(thickness / (c * dt / 0.95))
        dz += [thickness / n] * n
        rho += [density] * n
        speed += [c] * n
    dz, rho, speed = np.array(dz), np.array(rho), np.array(speed)
    z = np.cumsum(dz) - dz / 2
    spring = rho * speed**2 / dz
    mass = np.zeros(len(dz) + 1)
    mass[:-1] += rho * dz / 2
    mass[1:] += rho * dz / 2
    stress, velocity = np.zeros(len(dz)), np.zeros(len(dz) + 1)
    force = np.zeros(len(dz) + 1)
    if heat_depth is not None:
        profile = np.exp(-z / heat_depth) * (z < layers[0][0])
    where = [int(np.argmin(abs(z - p))) for p in probes]
    steps = int(round(duration / dt))
    surface = np.zeros(steps)
    probe_stress = np.zeros((len(where), steps))
    probe_velocity = np.zeros((len(where), steps))
    for k in range(steps):
        force[0] = stress[0]
        force[1:-1] = stress[1:] - stress[:-1]
        force[-1] = -stress[-1]
        if heat_depth is None:
            force[0] += np.exp(-0.5 * ((k * dt - centre) / width)**2)
        velocity += dt * force / mass
        stress += dt * spring * (velocity[1:] - velocity[:-1])
        if heat_depth is not None:
            x = ((k + 0.5) * dt - centre) / width
            rate = np.exp(-0.5 * x * x) / (width * np.sqrt(2 * np.pi))
            stress -= profile * rate * dt
        surface[k] = velocity[0]
        for j, i in enumerate(where):
            probe_stress[j, k] = stress[i]
            probe_velocity[j, k] = velocity[i]
    time = (np.arange(steps) + 0.5) * dt - centre
    return time, surface, probe_stress, probe_velocity


def peak(time, signal, start_ps, stop_ps):
    """Time and signed value of the largest excursion in a window."""
    idx = np.where((time > start_ps * pico) & (time < stop_ps * pico))[0]
    i = idx[np.argmax(abs(signal[idx]))]
    a, b, c = signal[i - 1], signal[i], signal[i + 1]
    shift = 0.5 * (a - c) / (a - 2 * b + c)
    return time[i] + shift * (time[1] - time[0]), b - 0.25 * (a - c) * shift


def jump(time, signal, when):
    """Step at a given time, from quadratic fits on either side of it."""
    x = (time - when) / pico
    before, after = (x > -5) & (x < -2), (x > 2) & (x < 5)
    return (np.polyfit(x[after], signal[after], 2)[-1]
            - np.polyfit(x[before], signal[before], 2)[-1])


def reflection(z1, z2):
    return (z2 - z1) / (z2 + z1)


# Derived formulas
z_cu, z_si, z_w = rho_cu * c_cu, rho_si * c_si, rho_w * c_w
one_way, delay = d / c_cu, 2 * d / c_cu
r = reflection(z_cu, z_si)
transmitted = 2 * z_si / (z_cu + z_si)
r_w = reflection(z_cu, z_w)
assert round(delay / pico) == 43 and r < 0

# Compressive pulse on copper/silicon
pulse = 1 * pico
t, surf, ps, pv = simulate([copper, silicon], pulse,
                           probes=(d / 2, d + 50 * nano))
s_in, s_back = peak(t, ps[0], 5, 16)[1], peak(t, ps[0], 26, 38)[1]
v_in, v_back = peak(t, pv[0], 5, 16)[1], peak(t, pv[0], 26, 38)[1]
s_through = peak(t, ps[1], 20, 35)[1]
t_echo, echo1 = peak(t, surf, 30, 55)
t_echo2, echo2 = peak(t, surf, 72, 98)
r_sim, tau_sim = s_back / s_in, s_through / s_in
assert s_in < 0 < s_back
assert abs(t_echo - delay) < 0.05 * pico
assert abs(t_echo2 - 2 * delay) < 0.1 * pico
assert abs(r_sim - r) < 0.005
assert abs(v_back / v_in + r) < 0.005
assert abs(tau_sim - transmitted) < 0.005
assert abs(r_sim**2 + z_cu / z_si * tau_sim**2 - 1) < 0.01
assert abs(echo2 / echo1 + r) < 0.005

# A substrate of higher impedance must give the opposite sign
t, surf, ps, pv = simulate([copper, tungsten], pulse, probes=(d / 2,))
r_w_sim = peak(t, ps[0], 26, 38)[1] / peak(t, ps[0], 5, 16)[1]
ratio_w = peak(t, surf, 72, 98)[1] / peak(t, surf, 30, 55)[1]
assert r_w_sim > 0 and abs(r_w_sim - r_w) < 0.005
assert abs(ratio_w + r_w) < 0.005

# Thin tantalum barrier between copper and silicon
t, surf, ps, pv = simulate([copper, tantalum, silicon], pulse, probes=(d / 2,))
s_in_b = peak(t, ps[0], 5, 16)[1]
window = (t > 26 * pico) & (t < 42 * pico)
returned = ps[0][window] / s_in_b
lead_part, main_part = returned.max(), returned.min()
t_barrier = peak(t, surf, 30, 55)[0]
barrier_trip = 2 * barrier / c_ta
assert np.argmax(returned) < np.argmin(returned)
assert lead_part > 0 > main_part and abs(main_part) > lead_part
assert abs(t_barrier - delay - barrier_trip) < 0.2 * pico

# Laser heating near the surface: tension arrives first, then compression
shallow = 15 * nano
heating = 0.5 * pico
t, surf, _, _ = simulate([copper, silicon], heating, heat_depth=shallow)
arriving = z_cu * surf / 2
idx = np.where((t > 37 * pico) & (t < 48 * pico))[0]
cross = [i for i in idx[:-1] if arriving[i] > 0 >= arriving[i + 1]]
assert len(cross) == 1
i = cross[0]
t_cross = t[i] + (t[i + 1] - t[i]) * arriving[i] / (arriving[i] - arriving[i + 1])
assert arriving[idx[0]] > 0 > arriving[idx[-1]]
assert abs(t_cross - delay) < 0.05 * pico

# Deep heating: an early wave starts at the interface. The exponential profile
# is that of hot electrons in thick copper. In this film silicon stops the
# electrons, which flattens the profile and makes the early jump about twice
# as large as the one computed here.
kappa, coupling = 400.0, 1e17
deep = np.sqrt(kappa / coupling)
t, surf, _, _ = simulate([copper, silicon], heating, heat_depth=deep)
arriving = z_cu * surf / 2
early_sim, main_sim = jump(t, arriving, one_way), jump(t, arriving, delay)
early = np.exp(-d / deep) * (1 - r) / 2
assert abs(early_sim - early) < 0.01
assert abs(main_sim - r) < 0.01

# Crystal texture from the Christoffel matrix
c11, c12, c44 = 168 * giga, 121 * giga, 75 * giga


def crystal_speed(direction):
    n = np.array(direction, float)
    n /= np.linalg.norm(n)
    matrix = (c12 + c44) * np.outer(n, n)
    np.fill_diagonal(matrix, c11 * n**2 + c44 * (1 - n**2))
    return np.sqrt(np.linalg.eigvalsh(matrix)[-1] / rho_cu)


c100, c111 = crystal_speed([1, 0, 0]), crystal_speed([1, 1, 1])
assert abs(c100 / np.sqrt(c11 / rho_cu) - 1) < 1e-10
assert abs(c111 / np.sqrt((c11 + 2 * c12 + 4 * c44) / 3 / rho_cu) - 1) < 1e-10
r100, r111 = reflection(rho_cu * c100, z_si), reflection(rho_cu * c111, z_si)
assert r100 < 0 and r111 < 0


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Copper thickness", d / nano, "nm", 0)
show("Copper sound speed", c_cu / kilo, "km/s", 1)
show("Copper density (rough)", rho_cu, "kg/m3", 0)
show("Silicon density (rough)", rho_si, "kg/m3", 0)
show("Silicon sound speed (rough)", c_si / kilo, "km/s", 1)
show("One-way time", one_way / pico, "ps", 2)
show("Echo delay, formula", delay / pico, "ps", 2)
show("Echo delay, simulation", t_echo / pico, "ps", 2)
show("Second echo, formula", 2 * delay / pico, "ps", 2)
show("Thickness change per ps of delay", c_cu * pico / 2 / nano, "nm/ps", 2)
show("Copper impedance", z_cu / mega, "MPa s/m", 2)
show("Silicon impedance", z_si / mega, "MPa s/m", 2)
show("Stress reflection, formula", r)
show("Stress reflection, simulation", r_sim)
show("Velocity reflection, simulation", v_back / v_in)
show("Stress transmission, formula", transmitted)
show("Stress transmission, simulation", tau_sim)
show("Reflected energy share", 100 * r**2, "%", 1)
show("Transmitted energy share", 100 * z_cu / z_si * transmitted**2, "%", 1)
show("Second/first echo on silicon, simulation", echo2 / echo1)
show("Tungsten density (rough)", rho_w, "kg/m3", 0)
show("Tungsten sound speed (rough)", c_w / kilo, "km/s", 1)
show("Stress reflection on tungsten, formula", r_w)
show("Second/first echo on tungsten, simulation", ratio_w)
show("Elastic constant c11 of copper (rough)", c11 / giga, "GPa", 0)
show("Elastic constant c12 of copper (rough)", c12 / giga, "GPa", 0)
show("Elastic constant c44 of copper (rough)", c44 / giga, "GPa", 0)
show("Speed along [100]", c100 / kilo, "km/s", 2)
show("Speed along [111]", c111 / kilo, "km/s", 2)
show("Delay for [100] texture", 2 * d / c100 / pico, "ps", 1)
show("Delay for [111] texture", 2 * d / c111 / pico, "ps", 1)
show("Stress reflection for [100] texture", r100)
show("Stress reflection for [111] texture", r111)
show("Tantalum barrier thickness", barrier / nano, "nm", 0)
show("Tantalum density (rough)", rho_ta, "kg/m3", 0)
show("Tantalum sound speed (rough)", c_ta / kilo, "km/s", 1)
show("Pressure pulse standard deviation", pulse / pico, "ps", 1)
show("Barrier round trip", barrier_trip / pico, "ps", 2)
show("Main echo delay with barrier, simulation", t_barrier / pico, "ps", 2)
show("Leading reflected stress / incident, barrier", lead_part)
show("Main reflected stress / incident, barrier", main_part)
show("Shallow heating depth", shallow / nano, "nm", 0)
show("Heating pulse standard deviation", heating / pico, "ps", 1)
show("Tension-to-compression crossing, simulation", t_cross / pico, "ps", 2)
show("Copper thermal conductivity (rough)", kappa, "W/(m K)", 0)
print(f"Electron-phonon coupling (rough): {coupling:.0e} W/(m3 K)")
show("Hot-electron heating depth in thick copper", deep / nano, "nm", 0)
show("Early jump / S, exponential heating, formula", early)
show("Early jump / S, exponential heating, simulation", early_sim)
show("Echo jump / S at round-trip time, simulation", main_sim)
show("Early jump / echo jump, exponential heating, simulation", early_sim / main_sim, "", 2)
print("no test failed")
```

Printed output:

```
Copper thickness: 100 nm
Copper sound speed: 4.7 km/s
Copper density (rough): 8960 kg/m3
Silicon density (rough): 2330 kg/m3
Silicon sound speed (rough): 8.4 km/s
One-way time: 21.28 ps
Echo delay, formula: 42.55 ps
Echo delay, simulation: 42.55 ps
Second echo, formula: 85.11 ps
Thickness change per ps of delay: 2.35 nm/ps
Copper impedance: 42.11 MPa s/m
Silicon impedance: 19.57 MPa s/m
Stress reflection, formula: -0.365
Stress reflection, simulation: -0.365
Velocity reflection, simulation: 0.365
Stress transmission, formula: 0.635
Stress transmission, simulation: 0.635
Reflected energy share: 13.4 %
Transmitted energy share: 86.6 %
Second/first echo on silicon, simulation: 0.365
Tungsten density (rough): 19300 kg/m3
Tungsten sound speed (rough): 5.2 km/s
Stress reflection on tungsten, formula: 0.409
Second/first echo on tungsten, simulation: -0.409
Elastic constant c11 of copper (rough): 168 GPa
Elastic constant c12 of copper (rough): 121 GPa
Elastic constant c44 of copper (rough): 75 GPa
Speed along [100]: 4.33 km/s
Speed along [111]: 5.14 km/s
Delay for [100] texture: 46.2 ps
Delay for [111] texture: 38.9 ps
Stress reflection for [100] texture: -0.329
Stress reflection for [111] texture: -0.403
Tantalum barrier thickness: 5 nm
Tantalum density (rough): 16600 kg/m3
Tantalum sound speed (rough): 4.1 km/s
Pressure pulse standard deviation: 1.0 ps
Barrier round trip: 2.44 ps
Main echo delay with barrier, simulation: 45.06 ps
Leading reflected stress / incident, barrier: 0.215
Main reflected stress / incident, barrier: -0.515
Shallow heating depth: 15 nm
Heating pulse standard deviation: 0.5 ps
Tension-to-compression crossing, simulation: 42.55 ps
Copper thermal conductivity (rough): 400 W/(m K)
Electron-phonon coupling (rough): 1e+17 W/(m3 K)
Hot-electron heating depth in thick copper: 63 nm
Early jump / S, exponential heating, formula: 0.140
Early jump / S, exponential heating, simulation: 0.141
Echo jump / S at round-trip time, simulation: -0.365
Early jump / echo jump, exponential heating, simulation: -0.39
no test failed
```
